# Why two-terminal conductance is unchanged when every magnetization reverses: a numerical check

```python
"""Result under test: for a two-terminal conductor with spin-orbit coupling,
the total transmission T_RL(E) is unchanged when ALL magnetizations M reverse
at zero applied field B (in general: when M and B reverse together).

Model: square-lattice Rashba wire, exchange term D m.sigma, site disorder.
Energies in meV, lengths in nm, B in tesla. Energy is counted from the band
bottom of the unconfined left lead without exchange or Rashba coupling.
S    : scattering matrix between flux-normalized lead modes (b = S a)
T_ba : sum of |S|^2 from all modes of terminal a to all modes of terminal b
P    : optional third terminal, a wide-band probe on some edge sites
S is found by matching lead modes to the wave function in the device.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const

# ---------- inputs (rough values in the regime of an InAs quantum well) ------
MASS, ALPHA, EXCHANGE, G_FACTOR = 0.04, 30.0, 3.0, -10.0
GAP = 400.0                      # rough band gap, only for an error estimate
A, WIDTH, LENGTH = 5.0, 8, 30    # lattice constant (nm), sites across, along
E_F, STEP, DISORDER = 26.0, -20.0, 5.0
TEMPERATURE, BIAS = 4.2, 0.5     # K, mV
HB2M = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e21   # meV nm^2
HOP = HB2M / A**2
MU_B = const.physical_constants["Bohr magneton"][0] / const.e * 1e3  # meV/T
DIM = 2 * WIDTH
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
I2 = np.eye(2)
rng = np.random.default_rng(7)
POTENTIAL = (rng.uniform(-DISORDER, DISORDER, (LENGTH, WIDTH))
             + np.linspace(0, STEP, LENGTH)[:, None])
MAGNETS = np.eye(3)              # rows: left, centre, right unit vectors
PROBE = np.array([(j * WIDTH + w) * 2 + s for j in range(12, 18)
                  for w in (WIDTH - 2, WIDTH - 1) for s in (0, 1)])


def hop_along(field, rashba):
    """Coefficient of psi_(j+1) in the equation of slice j."""
    y = (np.arange(WIDTH) - (WIDTH - 1) / 2) * A
    phase = np.exp(-1j * const.e * field * y * A * 1e-18 / const.hbar)
    return np.kron(np.diag(phase), -HOP * I2 + 1j * rashba * SY / (2 * A))


def slice_h(potential, m, field, rashba):
    spin = (EXCHANGE * (m[0] * SX + m[1] * SY + m[2] * SZ)
            + 0.5 * G_FACTOR * MU_B * field * SZ)
    across = np.kron(np.eye(WIDTH, k=1), -HOP * I2 - 1j * rashba * SX / (2 * A))
    return (np.kron(np.diag(potential + 4 * HOP), I2)
            + np.kron(np.eye(WIDTH), spin) + across + across.conj().T)


def lead_modes(energy, h0, v, side):
    """Solutions u lam^j of the periodic lead; open ones carry |flux| = 1."""
    vi = np.linalg.inv(v)
    transfer = np.block([[np.zeros((DIM, DIM)), np.eye(DIM)],
                         [-vi @ v.conj().T, vi @ (energy * np.eye(DIM) - h0)]])
    lam, vec = np.linalg.eig(transfer)
    u = vec[:DIM] / np.linalg.norm(vec[:DIM], axis=0)
    flux = -2 * np.sum(u.conj() * (v @ (u * lam)), axis=0).imag
    is_open = abs(abs(lam) - 1) < 1e-8
    u = u / np.where(is_open, np.sqrt(abs(flux)), 1.0)
    right, left = is_open & (flux > 0), is_open & (flux < 0)
    if side == "L":
        inc, out, dec = right, left, ~is_open & (abs(lam) > 1)
    else:
        inc, out, dec = left, right, ~is_open & (abs(lam) < 1)
    assert inc.sum() == out.sum() and out.sum() + dec.sum() == DIM
    return {k: (lam[q], u[:, q]) for k, q in
            (("in", inc), ("out", out), ("dec", dec))}


def solve(magnets, field=0.0, energy=E_F, rashba=ALPHA, extra=0.0,
          gamma=0.0, open_modes=None):
    v = hop_along(field, rashba)
    vd = v.conj().T
    h_l = slice_h(np.zeros(WIDTH), magnets[0], field, rashba)
    h_r = slice_h(np.full(WIDTH, STEP), magnets[2], field, rashba)
    lead_l = lead_modes(energy, h_l, v, "L")
    lead_r = lead_modes(energy, h_r, v, "R")
    if open_modes is not None:   # prescribed basis of open modes
        lead_l.update(open_modes[0])
        lead_r.update(open_modes[1])
    lam_l, u_l = (np.concatenate((lead_l["out"][i], lead_l["dec"][i]), axis=-1)
                  for i in (0, 1))
    lam_r, u_r = (np.concatenate((lead_r["out"][i], lead_r["dec"][i]), axis=-1)
                  for i in (0, 1))
    (li, ui), (ri, wi) = lead_l["in"], lead_r["in"]
    nl, nr = len(li), len(ri)
    n_probe = len(PROBE) if gamma > 0 else 0
    size = DIM * (LENGTH + 2)
    mat = np.zeros((size, size), complex)
    rhs = np.zeros((size, nl + nr + n_probe), complex)

    def b(j):
        return slice(j * DIM, (j + 1) * DIM)
    pot = POTENTIAL + extra
    for j in range(1, LENGTH + 1):
        m = magnets[3 * (j - 1) // LENGTH]
        mat[b(j), b(j)] = (energy * np.eye(DIM)
                           - slice_h(pot[j - 1], m, field, rashba))
        mat[b(j), b(j - 1)] = -vd if j > 1 else -vd @ u_l
        mat[b(j), b(j + 1)] = -v if j < LENGTH else -v @ u_r
    rhs[b(1), :nl] = vd @ ui
    rhs[b(LENGTH), nl:nl + nr] = v @ wi
    # continuity of the lead solutions into the first and last device slices
    mat[b(0), b(1)] = np.eye(DIM)
    mat[b(0), b(0)] = -u_l * lam_l
    rhs[b(0), :nl] = ui * li
    mat[b(LENGTH + 1), b(LENGTH)] = np.eye(DIM)
    mat[b(LENGTH + 1), b(LENGTH + 1)] = -u_r / lam_r
    rhs[b(LENGTH + 1), nl:nl + nr] = wi / ri
    if n_probe:
        rows = PROBE + DIM
        mat[rows, rows] += 0.5j * gamma
        rhs[rows, nl + nr + np.arange(n_probe)] = np.sqrt(gamma)
    x = np.linalg.solve(mat, rhs)
    parts = [x[:nl], x[b(LENGTH + 1)][:nr]]
    if n_probe:
        out_p = -1j * np.sqrt(gamma) * x[PROBE + DIM]
        out_p[:, nl + nr:] += np.eye(n_probe)
        parts.append(out_p)
    psi = x[DIM:-DIM].reshape(LENGTH, DIM, -1)
    idx = {"L": slice(0, nl), "R": slice(nl, nl + nr),
           "P": slice(nl + nr, nl + nr + n_probe)}
    return SimpleNamespace(S=np.vstack(parts), idx=idx, psi=psi, v=v, nl=nl,
                           nr=nr, leads=(lead_l, lead_r), h_l=h_l)


def trans(res, to, frm):
    return np.sum(abs(res.S[res.idx[to], res.idx[frm]])**2)


def t_rl(*args, **kw):
    return trans(solve(*args, **kw), "R", "L")


TOL = 1e-7                       # rounding in eigenvectors and linear solves
plus, minus = solve(MAGNETS), solve(-MAGNETS)
T_plus, T_minus = trans(plus, "R", "L"), trans(minus, "R", "L")

# ---------- flux of a lead mode equals dE/d(ka), found by differences --------
for kind, sign in (("in", 1), ("out", -1)):
    for lam, u in zip(plus.leads[0][kind][0], plus.leads[0][kind][1].T):
        near = []
        for d in (1e-5, -1e-5):
            hop = plus.v * lam * np.exp(1j * d)
            ev = np.linalg.eigvalsh(plus.h_l + hop + hop.conj().T)
            near.append(ev[np.argmin(abs(ev - E_F))])
        slope = (near[0] - near[1]) / 2e-5
        assert abs(slope - sign / np.vdot(u, u).real) < 1e-3

# ---------- unitarity, current conservation, equality of T_RL and T_LR -------
unit_err = abs(plus.S.conj().T @ plus.S - np.eye(plus.nl + plus.nr)).max()
assert unit_err < TOL
mid = LENGTH // 2
left_in = plus.psi[:, :, plus.idx["L"]]
bond = -2 * np.sum(left_in[mid].conj() * (plus.v @ left_in[mid + 1])).imag
assert abs(bond - T_plus) < TOL
R_ll, T_lr = trans(plus, "L", "L"), trans(plus, "L", "R")
assert abs(R_ll + T_plus - plus.nl) < TOL and abs(T_lr - T_plus) < TOL
assert plus.nl != plus.nr

# ---------- reciprocity S(-M) = S(M)^T in the time-reversed mode basis -------
theta = np.kron(np.eye(WIDTH), 1j * SY)


def image(mode):
    return mode[0].conj(), theta @ mode[1].conj()


reversed_modes = [{"in": image(q["out"]), "out": image(q["in"])}
                  for q in plus.leads]
S_image = solve(-MAGNETS, open_modes=reversed_modes).S
recip_err = abs(S_image - plus.S.T).max()
assert recip_err < TOL
assert abs(S_image - plus.S).max() > 1e-3

# ---------- main result, transmission eigenvalues, single modes --------------
assert abs(T_plus - T_minus) < TOL


def eigen_t(res):
    s = np.linalg.svd(res.S[res.idx["R"], res.idx["L"]], compute_uv=False)
    return np.sort(s**2)


def mode_t(res):
    return np.sort(np.sum(abs(res.S[res.idx["R"], res.idx["L"]])**2, axis=0))


assert np.allclose(eigen_t(plus), eigen_t(minus), atol=TOL)
assert abs(mode_t(plus) - mode_t(minus)).max() > 1e-4

# ---------- common rotation of all magnets, with and without Rashba term -----
turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1.0]])
turned = MAGNETS @ turn.T
T_turn = t_rl(turned)
T_free, T_free_turn = t_rl(MAGNETS, rashba=0.0), t_rl(turned, rashba=0.0)
assert abs(T_free - T_free_turn) < TOL and abs(T_turn - T_plus) > 1e-4

# ---------- partial reversal and applied field -------------------------------
T_centre = t_rl(MAGNETS * np.array([1, -1, 1])[:, None])
T_left = t_rl(MAGNETS * np.array([-1, 1, 1])[:, None])
assert abs(T_centre - T_plus) > 1e-4 and abs(T_left - T_plus) > 1e-4
B_BIG, B_SMALL = 0.5, 1e-3
T_b, T_b_m, T_b_both = (t_rl(MAGNETS, B_BIG), t_rl(-MAGNETS, B_BIG),
                        t_rl(-MAGNETS, -B_BIG))
assert abs(T_b - T_b_both) < TOL and abs(T_b - T_b_m) > 1e-4
odd_field = t_rl(MAGNETS, B_SMALL) - t_rl(-MAGNETS, B_SMALL)

# ---------- third terminal: reciprocity stays, evenness of T_RL is lost ------
GAMMA = 10.0
p3, m3 = solve(MAGNETS, gamma=GAMMA), solve(-MAGNETS, gamma=GAMMA)
assert abs(p3.S.conj().T @ p3.S - np.eye(len(p3.S))).max() < TOL
T3_p, T3_m, T3_lr_m = (trans(p3, "R", "L"), trans(m3, "R", "L"),
                       trans(m3, "L", "R"))
assert abs(T3_p - T3_lr_m) < TOL and abs(T3_p - T3_m) > 1e-4


def floating(res):
    """Two-terminal conductance (e^2/h) when the probe draws no current."""
    t_pl, t_pr = trans(res, "P", "L"), trans(res, "P", "R")
    return trans(res, "R", "L") + trans(res, "R", "P") * t_pl / (t_pl + t_pr)


g_float_p, g_float_m = floating(p3), floating(m3)
assert abs(g_float_p - g_float_m) < TOL

# ---------- finite bias: injected charge is not even in M --------------------


def site_density(res, frm):
    d = np.sum(abs(res.psi[:, :, res.idx[frm]])**2, axis=2) / (2 * np.pi)
    return d.reshape(LENGTH, WIDTH, 2).sum(axis=2)


inj_p, inj_m = site_density(plus, "L"), site_density(minus, "L")
tot_p, tot_m = inj_p + site_density(plus, "R"), inj_m + site_density(minus, "R")
assert np.allclose(tot_p, tot_m, atol=TOL)
share_p, share_m = inj_p / tot_p, inj_m / tot_m   # local charge neutrality
share_diff = abs(share_p - share_m).max()
assert share_diff > 1e-3
T_bias_p = t_rl(MAGNETS, extra=BIAS * share_p)
T_frozen = t_rl(-MAGNETS, extra=BIAS * share_p)
T_bias_m = t_rl(-MAGNETS, extra=BIAS * share_m)
assert abs(T_bias_p - T_frozen) < TOL and abs(T_bias_p - T_bias_m) > 1e-6

# ---------- temperature, imperfect reversal, band and lattice errors ---------
kt = const.k * TEMPERATURE / const.e * 1e3
grid = np.linspace(-10, 10, 41)
weight = 1 / np.cosh(grid / 2)**2
weight /= weight.sum()
scan_p = np.array([t_rl(MAGNETS, energy=E_F + kt * q) for q in grid])
scan_m = np.array([t_rl(-MAGNETS, energy=E_F + kt * q) for q in grid])
scan_err = abs(scan_p - scan_m).max()
assert scan_err < 1e-6           # looser: some energies lie near mode edges
warm_p, warm_m = weight @ scan_p, weight @ scan_m
tilt = np.radians(5.0)
tilted = -MAGNETS.copy()
tilted[1] = -np.array([np.sin(tilt), np.cos(tilt), 0.0])
T_tilt = t_rl(tilted)
kin = E_F - STEP
ka = np.arccos(1 - kin / (2 * HOP))
lattice_err = HOP * ka**2 / kin - 1
quantum = const.e**2 / const.h * 1e6


def show(label, value, unit="", digits=5):
    text = " ".join(f"{q:.{digits}f}" for q in np.atleast_1d(value))
    print(f"{label}: {text} {unit}".rstrip())


show("effective mass (rough)", MASS, "m_e", 3)
show("Rashba constant (rough)", ALPHA, "meV nm", 1)
show("exchange energy D, splitting is 2D (rough)", EXCHANGE, "meV", 1)
show("g factor (rough)", G_FACTOR, "", 1)
show("lattice constant", A, "nm", 1)
show("device length", LENGTH * A, "nm", 0)
print("sites across the wire:", WIDTH)
show("hopping energy", HOP, "meV", 2)
show("length for spin rotation by pi in one dimension", np.pi * HB2M / ALPHA, "nm", 1)
show("Fermi energy", E_F, "meV", 1)
show("potential of right lead", STEP, "meV", 1)
show("disorder half-width", DISORDER, "meV", 1)
print("open modes N_L, N_R:", plus.nl, plus.nr)
show("R_LL(M)", R_ll)
show("T_RL(M)", T_plus)
show("T_LR(M)", T_lr)
show("T_RL(-M)", T_minus)
show("conductance quantum e^2/h", quantum, "uS", 4)
show("G(M) at zero temperature", quantum * T_plus, "uS", 3)
show("G(-M) at zero temperature", quantum * T_minus, "uS", 3)
print(f"|T_RL(M)-T_RL(-M)|: {abs(T_plus - T_minus):.1e}")
print(f"largest error of unitarity: {unit_err:.1e}")
print(f"largest error of S(-M)=S(M)^T: {recip_err:.1e}")
show("transmission eigenvalues, M", eigen_t(plus), "", 4)
show("transmission eigenvalues, -M", eigen_t(minus), "", 4)
show("transmission of each left mode (sorted), M", mode_t(plus), "", 4)
show("transmission of each left mode (sorted), -M", mode_t(minus), "", 4)
show("T_RL, all magnets turned 90 deg about z", T_turn)
show("T_RL without Rashba term, M", T_free)
show("T_RL without Rashba term, turned 90 deg", T_free_turn)
show("T_RL, only centre magnet reversed", T_centre)
show("T_RL, only left magnet reversed", T_left)
show("applied field for contrast", B_BIG, "T", 1)
show("T_RL(M,B)", T_b)
show("T_RL(-M,B)", T_b_m)
show("T_RL(-M,-B)", T_b_both)
show("probe coupling", GAMMA, "meV", 1)
show("three terminals: T_RL(M)", T3_p)
show("three terminals: T_RL(-M)", T3_m)
show("three terminals: T_LR(-M)", T3_lr_m)
show("floating probe: G(M)", g_float_p, "e^2/h")
show("floating probe: G(-M)", g_float_m, "e^2/h")
show("largest change of left-injected charge share", share_diff, "", 4)
show("bias", BIAS, "mV", 1)
show("T_RL(M), potential shifted by bias", T_bias_p, "", 6)
show("T_RL(-M), same shifted potential", T_frozen, "", 6)
show("T_RL(-M), its own shifted potential", T_bias_m, "", 6)
show("temperature", TEMPERATURE, "K", 1)
show("thermal energy kT", kt, "meV", 3)
show("G(M) with thermal smearing", warm_p, "e^2/h")
show("G(-M) with thermal smearing", warm_m, "e^2/h")
print(f"largest |T_RL(M)-T_RL(-M)| over 41 energies: {scan_err:.1e}")
show("T_RL(M)-T_RL(-M) in fixed residual field 1 mT", odd_field, "", 6)
show("T_RL change, centre magnet 5 deg off -M toward -x", T_tilt - T_minus)
show("nonparabolicity, kinetic energy/gap, right lead", kin / GAP, "", 3)
show("lattice error of kinetic energy, right lead, motion along one axis", lattice_err, "", 3)
print("OK")
```

Running it gives:

```
effective mass (rough): 0.040 m_e
Rashba constant (rough): 30.0 meV nm
exchange energy D, splitting is 2D (rough): 3.0 meV
g factor (rough): -10.0
lattice constant: 5.0 nm
device length: 150 nm
sites across the wire: 8
hopping energy: 38.10 meV
length for spin rotation by pi in one dimension: 99.7 nm
Fermi energy: 26.0 meV
potential of right lead: -20.0 meV
disorder half-width: 5.0 meV
open modes N_L, N_R: 4 6
R_LL(M): 0.14157
T_RL(M): 3.85843
T_LR(M): 3.85843
T_RL(-M): 3.85843
conductance quantum e^2/h: 38.7405 uS
G(M) at zero temperature: 149.477 uS
G(-M) at zero temperature: 149.477 uS
|T_RL(M)-T_RL(-M)|: 1.9e-14
largest error of unitarity: 2.9e-14
largest error of S(-M)=S(M)^T: 2.9e-14
transmission eigenvalues, M: 0.9055 0.9674 0.9903 0.9952
transmission eigenvalues, -M: 0.9055 0.9674 0.9903 0.9952
transmission of each left mode (sorted), M: 0.9302 0.9689 0.9755 0.9838
transmission of each left mode (sorted), -M: 0.9301 0.9724 0.9736 0.9823
T_RL, all magnets turned 90 deg about z: 3.89161
T_RL without Rashba term, M: 3.86461
T_RL without Rashba term, turned 90 deg: 3.86461
T_RL, only centre magnet reversed: 3.88498
T_RL, only left magnet reversed: 3.87456
applied field for contrast: 0.5 T
T_RL(M,B): 3.85634
T_RL(-M,B): 3.85353
T_RL(-M,-B): 3.85634
probe coupling: 10.0 meV
three terminals: T_RL(M): 3.16978
three terminals: T_RL(-M): 3.17043
three terminals: T_LR(-M): 3.16978
floating probe: G(M): 3.66668 e^2/h
floating probe: G(-M): 3.66668 e^2/h
largest change of left-injected charge share: 0.0277
bias: 0.5 mV
T_RL(M), potential shifted by bias: 3.852573
T_RL(-M), same shifted potential: 3.852573
T_RL(-M), its own shifted potential: 3.852491
temperature: 4.2 K
thermal energy kT: 0.362 meV
G(M) with thermal smearing: 3.85861 e^2/h
G(-M) with thermal smearing: 3.85861 e^2/h
largest |T_RL(M)-T_RL(-M)| over 41 energies: 7.4e-14
T_RL(M)-T_RL(-M) in fixed residual field 1 mT: 0.000005
T_RL change, centre magnet 5 deg off -M toward -x: 0.00077
nonparabolicity, kinetic energy/gap, right lead: 0.115
lattice error of kinetic energy, right lead, motion along one axis: 0.121
OK
```
